# Why 4H-SiC Schottky diodes carry almost no hole current at low bias

Before calculating the forward characteristic of a 4H-SiC Schottky diode, one must decide whether to solve for the holes at all. Keeping them adds a second continuity equation, a lifetime model and hole densities far below the rounding error of the donor density. Dropping them removes minority-carrier storage from the predicted switching behaviour. For a plain metal contact on an n-type drift layer, with a barrier near 1.2 eV, the holes can be dropped. The estimate below shows why, and which device structures change the answer.

## The diode and the conventions

The donor density is \(N_D\), the gap \(E_g\), and the barrier \(\phi_B\) is the height of the conduction-band edge at the interface above the metal Fermi level. In the neutral layer the Fermi level lies \(\phi_n\) below the conduction band. All three energies are positive, and \(q>0\) is the elementary charge. The equilibrium band bending is \(qV_{bi}=\phi_B-\phi_n\). A forward junction bias \(V\) reduces it to \(q(V_{bi}-V)\).

The model assumes uniform doping, fully ionized donors, Boltzmann statistics and no p-type regions. "Low bias" means that the ohmic field in the neutral layer is negligible and the injected hole density is far below \(N_D\).

The example uses rough typical values at 300 K, where \(kT=0.02585\) eV:

- \(E_g=3.26\) eV, \(\phi_B=1.2\) eV, \(N_D=10^{16}\) cm⁻³, relative permittivity 9.7
- mobilities \(\mu_n=900\) and \(\mu_p=115\) cm²/Vs, hole lifetime \(\tau=1\) µs
- three conduction valleys with masses \(m_x,m_y,m_z=0.58,\,0.31,\,0.33\) free-electron masses, \(z\) being normal to the contact
- a hole density-of-states mass \(m_h\) of one free-electron mass

The effective densities of states are then \(N_c=1.83\times10^{19}\) and \(N_v=2.51\times10^{19}\) cm⁻³. From \(N_D=N_ce^{-\phi_n/kT}\) follow \(\phi_n=0.194\) eV and \(V_{bi}=1.006\) V.

## Electrons: emission over the barrier

An electron at the barrier top with kinetic energy \(K\) lies \(\phi_B+K\) above the metal Fermi level. The electron Fermi level of the semiconductor is raised by \(qV\), so the occupation of states moving towards the metal is \(e^{-(\phi_B+K-qV)/kT}\). With two spins and \(M=3\) valleys, the current they carry is

\[
J_\rightarrow=\frac{2qM}{h^3}\,e^{-(\phi_B-qV)/kT}\int_{p_z>0}\frac{p_z}{m_z}\,e^{-K/kT}\,d^3p .
\]

The two transverse integrals give \(\sqrt{2\pi m_xkT}\) and \(\sqrt{2\pi m_ykT}\), and the integral over \(p_z\) gives \(kT\). The metal sends back a current that does not depend on \(V\) and must cancel \(J_\rightarrow\) at \(V=0\). Subtracting it leaves

\[
J_n=J_{te}\left(e^{qV/kT}-1\right),\qquad J_{te}=A^*T^2e^{-\phi_B/kT},\qquad A^*=\frac{4\pi qk^2M\sqrt{m_xm_y}}{h^3}.
\]

The same valleys have \(N_c=2M(2\pi kT)^{3/2}\sqrt{m_xm_ym_z}/h^3\). Dividing \(A^*T^2\) by \(qN_c\) therefore gives a velocity,

\[
v_R=\frac{A^*T^2}{qN_c}=\frac{2\pi (kT)^2}{(2\pi kT)^{3/2}\sqrt{m_z}}=\sqrt{\frac{kT}{2\pi m_z}} .
\]

Thus \(J_{te}=qv_Rn_m\), where \(n_m=N_ce^{-\phi_B/kT}\) is the equilibrium electron density at the interface. Here \(A^*=153\) A/cm²K², \(v_R=4.68\times10^6\) cm/s and \(n_m=0.127\) cm⁻³, so

\[
J_{te}=(1.602\times10^{-19})(4.68\times10^{6})(0.127)=9.5\times10^{-14}\ \text{A/cm}^2 .
\]

## Holes: supplied by the metal, collected by diffusion

At the interface the valence-band edge lies \(E_g-\phi_B\) below the metal Fermi level. The equilibrium hole density there is

\[
p_m=N_ve^{-(E_g-\phi_B)/kT}=6.2\times10^{-16}\ \text{cm}^{-3}.
\]

To reach the neutral layer, holes must climb the band bending. If the metal keeps them in equilibrium with itself throughout the depletion layer, their density at the depletion edge is

\[
p(0)=p_me^{-q(V_{bi}-V)/kT}=p_{n0}e^{qV/kT},\qquad p_{n0}=N_ve^{-(E_g-\phi_n)/kT}=\frac{n_i^2}{N_D}.
\]

The second form uses \(qV_{bi}=\phi_B-\phi_n\). The last uses \(n_i^2=N_cN_ve^{-E_g/kT}\) and \(e^{\phi_n/kT}=N_c/N_D\).

The equilibrium assumption can be examined. Let \(u(x)\) be the upward band bending relative to the neutral layer, and write \(p=e^{u/kT}\Phi\). With hole diffusion coefficient \(D_p\), the hole flux towards the neutral layer is

\[
-D_p\frac{dp}{dx}+\frac{D_p}{kT}\,p\,\frac{du}{dx}=-D_pe^{u/kT}\frac{d\Phi}{dx},
\]

because the two terms in \(du/dx\) cancel. Equilibrium with the metal means constant \(\Phi\). A steady flux needs a gradient of \(\Phi\), but the factor \(e^{u/kT}\) makes that gradient small except near the depletion edge, where \(u\) is within a few \(kT\) of zero. A finite-difference solution through both regions, with a finite hole emission velocity at the metal, puts the edge density at 0.5 V only 0.3% below the ideal value.

In the neutral layer the excess density \(\delta p=p-p_{n0}\) obeys \(D_p\,\delta p''=\delta p/\tau\). In a layer much thicker than \(L_p=\sqrt{D_p\tau}\) the solution that stays finite is \(\delta p(0)e^{-x/L_p}\). Its slope at \(x=0\) gives

\[
J_p=-qD_p\,\delta p'(0)=J_{p0}\left(e^{qV/kT}-1\right),\qquad J_{p0}=qv_dp_{n0},\qquad v_d=\frac{D_p}{L_p}.
\]

With \(D_p=\mu_pkT/q=2.97\) cm²/s one finds \(L_p=17.2\) µm and \(v_d=1724\) cm/s. Since \(p_{n0}=7.9\times10^{-33}\) cm⁻³,

\[
J_{p0}=(1.602\times10^{-19})(1724)(7.9\times10^{-33})=2.2\times10^{-48}\ \text{A/cm}^2 .
\]

A drift layer of thickness \(d=10\) µm is thinner than \(L_p\). If its back face reflects holes, \(\delta p\propto\cosh[(d-x)/L_p]\) and \(J_{p0}\) is multiplied by \(\tanh(d/L_p)=0.52\). If the back face absorbs them, \(\delta p\propto\sinh[(d-x)/L_p]\) and the factor is \(\coth(d/L_p)=1.9\).

## Why the ratio is so small

Both currents contain the same bias factor, so it cancels. Substituting \(p_{n0}=(N_cN_v/N_D)e^{-E_g/kT}\) and \(J_{te}=qv_RN_ce^{-\phi_B/kT}\), the factor \(N_c\) cancels too:

\[
\frac{J_p}{J_n}=\frac{v_d}{v_R}\,\frac{N_v}{N_D}\,e^{-(E_g-\phi_B)/kT}=\frac{v_d\,p_m}{v_R\,N_D}.
\]

The last form contains the explanation. Electrons start in the neutral layer with density \(N_D\) and climb \(q(V_{bi}-V)\) to reach the metal. Holes start at the metal with density \(p_m\) and climb the same height in the opposite direction. Forward bias helps both equally. The main difference is the supply: the metal holds its interface holes 2.06 eV below its Fermi level.

For the example,

\[
\frac{J_p}{J_n}=(3.68\times10^{-4})(2509)(2.48\times10^{-35})=2.3\times10^{-35}.
\]

The first two factors nearly cancel, and the Boltzmann factor decides the result. At 0.5 V the electron current is \(2.4\times10^{-5}\) A/cm² and the hole diffusion current \(5.5\times10^{-40}\) A/cm². Dividing \(q\) by the latter gives about \(3\times10^{20}\) s per hole through one square centimetre. Such a number means that this path is closed; it does not predict a measurable hole current.

A wide gap is not required for mainly unipolar conduction. With a gap of 1.1 eV and a barrier of 0.8 eV, all other parameters held fixed, the diffusion ratio is \(8\times10^{-6}\). Recombination in the depletion layer, treated below, raises the hole share to about 0.3% near zero bias, which is still small. That share varies as \(1/\tau\): with a 10 ns lifetime the recombination current near zero bias would be about 0.3 of the electron current. The larger difference \(E_g-\phi_B\) in the SiC example lowers the diffusion ratio by almost 30 further orders of magnitude. At fixed gap, a higher barrier raises the diffusion ratio, because it lowers the electron current while the hole diffusion current, which is set by \(p_{n0}\), stays the same.

## At low bias, recombination is the larger hole current

Holes need not reach the neutral layer to carry current. They can enter from the metal and recombine inside the depletion layer. For midgap traps with equal electron and hole lifetimes \(\tau\), the rate is

\[
U=\frac{np-n_i^2}{\tau(n+p+2n_i)},\qquad np=n_i^2e^{qV/kT}.
\]

Because \(\phi_B\) is less than half the gap, electrons outnumber holes even at the interface: \(n_m=0.127\) cm⁻³, against \(n_i=8.9\times10^{-9}\) and \(p_m=6.2\times10^{-16}\) cm⁻³. The denominator is therefore close to \(\tau n\). Since \(n_i^2/n=pe^{-qV/kT}\),

\[
U\approx\frac{p}{\tau}\left(1-e^{-qV/kT}\right).
\]

A depletion layer of width \(W\) and permittivity \(\varepsilon\) has interface field \(F=qN_DW/\varepsilon\) and potential drop \(V_{bi}-V=qN_DW^2/2\varepsilon\). Eliminating \(W\) gives \(F=\sqrt{2qN_D(V_{bi}-V)/\varepsilon}\). At a distance \(s\) from the metal, \(p\approx p_me^{-qFs/kT}\), and integration over \(s\) yields

\[
J_{rec}\approx\frac{qp_m}{\tau}\,\frac{kT}{qF}\left(1-e^{-qV/kT}\right).
\]

At 0.5 V, \(F=0.0434\) MV/cm and \(kT/qF=6.0\) nm, so this estimate is \(5.9\times10^{-35}\) A/cm². Direct numerical integration of \(U\) over the parabolic depletion potential gives \(6.1\times10^{-35}\) A/cm² (\(6.3\times10^{-35}\) with the band bending of the full Poisson equation). The integral is slightly larger because the field weakens away from the metal and the hole layer is a little thicker than assumed.

This is about \(10^5\) times the hole diffusion current, so comparing diffusion with thermionic emission does not settle the matter alone. Recombination is still negligible beside the electrons: its share is \(1\times10^{-23}\) at 0.1 V and \(3\times10^{-30}\) at 0.5 V. The share falls because \(J_{rec}\) nearly saturates while \(J_n\) grows exponentially. Their quotient varies as \(e^{-qV/kT}\), apart from the slow change of \(F\). With the change of \(F\) included, going from 0.1 V to the limit of zero bias multiplies the share by about 45, to about \(4.5\times10^{-22}\). Within this model, that is the largest hole share at low forward bias.

## Larger currents and higher temperature

At 100 A/cm² the junction bias, from \(V=(kT/q)\ln(1+J/J_{te})\), is 0.89 V. The ohmic field \(E=J/(q\mu_nN_D)=69\) V/cm now drives holes away from the metal. Without recombination the flux \(\mu_pEp-D_pp'\) is constant. Its solution that vanishes at an absorbing back face is \(p\propto1-e^{-qE(d-x)/kT}\), and flux divided by \(p(0)\) gives the entry velocity

\[
v=\frac{\mu_pE}{1-e^{-qEd/kT}} .
\]

For \(E\to0\) this becomes \(D_p/d\), pure diffusion across the layer. For \(qEd\gg kT\) it becomes \(\mu_pE\), and the hole share then rises roughly in proportion to the current, until the bands are nearly flat. Here it gives about 8600 cm/s; the finite-difference solution with recombination included gives 8700 cm/s. This is five times \(v_d\), and the hole share is \(1.2\times10^{-34}\). The finite supply of electrons to the interface, neglected here, raises the bias to about 0.90 V and the share by more than a third. If the back face reflects holes, as an n⁺ substrate tends to, drift piles them up there, to about 10 times the edge density at 100 A/cm² and about 2000 times at 1000 A/cm². In this example that is still negligible, but it should be checked when \(p_m\) is larger.

Heating matters more. At 448 K, with the gap reduced to 3.20 eV and the barrier, mobility and lifetime held fixed, the diffusion ratio is \(5\times10^{-23}\). That is twelve orders above the 300 K value and still negligible. The recombination share is larger, about \(2\times10^{-16}\) near zero bias, but it too is negligible.

## Real diodes

The doping and thickness chosen are roughly those of a 1 kV class drift layer, and 1.2 eV lies within the usual range of barriers on 4H-SiC. Several neglected effects change the electron current at 0.5 V by factors of order one:

- Image-force lowering, \(\sqrt{qF/4\pi\varepsilon}=0.025\) V, raises it by 2.7.
- Tunnelling just below the barrier top raises it by about 1.5 in a WKB integral over the sharp depletion barrier. This factor should not be multiplied by the previous one: on the barrier rounded by the image force the additional factor is only about 1.0 to 1.2, depending on how the transmission near the top is treated.
- Finite supply of electrons to the interface, with a rough saturated velocity \(v_s=2\times10^7\) cm/s, multiplies it by \(1/(1+v_R/v_s)=0.81\).

A donor level 0.12 eV deep would leave 91% of the donors ionized. An error of 0.1 eV in the gap or the barrier changes the diffusion ratio by a factor of 48. A gap error has the same effect on the recombination share, but a barrier error changes that share by a factor of about 2000, because \(p_m\) and \(J_{te}\) then move in opposite directions. None of these affects the conclusion. Much higher barriers erode the margin quickly: the recombination share near zero bias is about \(10^{-8}\) at 1.6 eV, \(10^{-6}\) at 1.7 eV and \(6\times10^{-5}\) at 1.8 eV, and it grows as \(1/\tau\).

One assumption that can overturn it is the absence of p-type regions. Many power diodes place p⁺ regions beside the Schottky metal. The relation \(p(0)=p_{n0}e^{qV/kT}\) also holds at the edge of such a junction under low injection, but its bias is not limited by the Schottky value \(V_{bi}\approx1\) V. The injected density becomes comparable with the doping at about

\[
V=\frac{kT}{q}\ln\frac{N_D}{p_{n0}}=0.02585\,\ln\frac{10^{16}}{7.9\times10^{-33}}\approx2.9\ \text{V}.
\]

Near that junction bias the hole share is no longer negligible. At a plain Schottky contact, by contrast, the edge density cannot exceed \(p_m\), the value it would have at flat bands if the holes stayed in equilibrium with the metal.

## What to do in a calculation

For a plain Schottky contact with parameters near these, solve for electrons alone in forward bias. In double precision, a hole contribution of relative size \(10^{-22}\) is lost in rounding anyway. Omit minority-carrier storage from the switching model, but keep the displacement current that charges the depletion layer. If a measured low-bias current exceeds thermionic emission by much more than image-force lowering and tunnelling can explain, ideal hole injection is too small to account for it; regions of lower barrier and leakage at the contact edge are better candidates.

Restore the hole equation when p⁺ regions may approach 2.9 V of junction bias (less at higher temperature), when light creates carriers, or when reverse bias approaches avalanche. For another semiconductor or metal, evaluate \(vp_m/(v_RN_D)\) first, and then the recombination current. Here \(v\) is the velocity at which holes enter the neutral layer. At low bias it is \(v_d\) for a thick layer and \(v_d\coth(d/L_p)\) for a layer with an absorbing back face. At larger currents the drift expression above replaces it, provided that the back face absorbs holes and few of them recombine in the layer. With an absorbing back face, \(v\) can exceed \(v_d\) by more than a factor of ten in a thin layer with a long lifetime, or in a lightly doped layer at high current. The recombination formula above holds while the interface electron density, about \(n_me^{qV/kT}\), is far above both \(p_m\) and \(n_i\), and while the band bending \(q(V_{bi}-V)\) is many \(kT\); otherwise the full rate \(U\) must be integrated. Both shares also assume that the electron current is limited by emission. If the electron mobility is low, multiply them by about \(1+v_R/(\mu_nF)\); at the field of the example this is about 2 for \(\mu_n=100\) and 12 for \(\mu_n=10\) cm²/Vs.
